# Multi-Element Pourbaix Diagrams by Half-Space Intersection, with Decomposition Energies: a numerical check

```python
"""Multi-element Pourbaix diagram by half-space intersection.

Result under test: with water, protons and electrons as reservoirs, each
species has a potential Phi linear in pH and electrode potential E,
  Phi = G + C*log10(a) [ions] - N_O*G_w - p*C*pH - n*E,
  p = 2*N_O - N_H,  n = p + charge,  C = kT*ln(10).
The lower envelope of phase mixtures at fixed metal ratio is the diagram.
The height of a phase above the envelope at its own metal ratio is its
decomposition energy. Ion energies are shifted by the computed-minus-measured
energy of a reference solid, per metal atom.
Energies in eV, E in V against the standard hydrogen electrode.
A and B are fictitious metals; all their energies are round model inputs.
The water energy of -2.4 eV is a model input too (measured: about -2.46 eV).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from scipy.spatial import HalfspaceIntersection

T = 298.15
C = const.k * T / const.e * np.log(10)
LOG_A = -6.0
G_W = -2.4
BOX = (0.0, 14.0, -1.6, 2.0)
rng = np.random.default_rng(4)

# atoms of A, B, O, H and charge; charged species are the dissolved ions
SPEC = {
    "A": (1, 0, 0, 0, 0), "B": (0, 1, 0, 0, 0),
    "AO": (1, 0, 1, 0, 0), "AO2": (1, 0, 2, 0, 0),
    "BO": (0, 1, 1, 0, 0), "B2O3": (0, 2, 3, 0, 0),
    "BO2": (0, 1, 2, 0, 0), "ABO3": (1, 1, 3, 0, 0),
    "AB2O4": (1, 2, 4, 0, 0),
    "A[2+]": (1, 0, 0, 0, 2), "B[2+]": (0, 1, 0, 0, 2),
    "HBO2[-]": (0, 1, 2, 1, -1), "BO4[-]": (0, 1, 4, 0, -1),
}
solid_calc = {"A": 0.0, "B": 0.0, "AO": -3.8, "AO2": -3.7, "BO": -2.4,
              "B2O3": -6.8, "BO2": -3.9, "ABO3": -8.1, "AB2O4": -10.5}
ion_meas = {"A[2+]": -2.0, "B[2+]": -1.0, "HBO2[-]": -4.0, "BO4[-]": -4.6}
ref_meas = {"AO": -3.6, "B2O3": -7.4}

# error of the computed reference solid per metal atom, for A and for B
delta = np.array([
    (solid_calc["AO"] - ref_meas["AO"]) / SPEC["AO"][0],
    (solid_calc["B2O3"] - ref_meas["B2O3"]) / SPEC["B2O3"][1]])
ion_corr = {s: g + float(np.dot(SPEC[s][:2], delta))
            for s, g in ion_meas.items()}
G_corr = {**solid_calc, **ion_corr}
G_naive = {**solid_calc, **ion_meas}
# model world in which oxide errors are exactly linear in metal content
G_world = {s: (g if s in ("A", "B") else g - float(np.dot(SPEC[s][:2], delta)))
           for s, g in solid_calc.items()}
G_world.update(ion_meas)


def plane(s, g):
    """Coefficients of (1, pH, E) in the potential Phi of one formula unit."""
    _, _, n_o, n_h, q = SPEC[s]
    p = 2 * n_o - n_h
    start = g[s] + (C * LOG_A if q else 0.0) - n_o * G_W
    return np.array([start, -C * p, -(p + q)])


def combine(counts, planes, x):
    """Planes of all mixtures with metal content x and positive weights."""
    found = {}
    for sub in itertools.combinations(range(len(counts)), len(x)):
        m = counts[list(sub)].T.astype(float)
        if abs(np.linalg.det(m)) < 1e-9:
            continue
        w = np.linalg.solve(m, x)
        if w.min() < -1e-10:
            continue
        key = tuple(i for i, v in zip(sub, w) if v > 1e-10)
        found[key] = w @ planes[list(sub)]
    return found


def mixtures(g, x, drop=()):
    names = [s for s in SPEC if s not in drop]
    counts = np.array([SPEC[s][:2] for s in names])
    planes = np.array([plane(s, g) for s in names])
    found = combine(counts, planes, np.array(x, float) / sum(x))
    return {" + ".join(names[i] for i in k): c for k, c in found.items()}


def envelope(mix, ph, e):
    return min(c @ np.array([1.0, ph, e]) for c in mix.values())


def area(v):
    x, y = v.T
    return 0.5 * np.sum(x * np.roll(y, -1) - y * np.roll(x, -1))


def domains(mix):
    """Polygon corners (pH, E) of every stable mixture in the box."""
    p0, p1, e0, e1 = BOX
    coef = np.array(list(mix.values()))
    corners = np.array([[1, p, e] for p in (p0, p1) for e in (e0, e1)])
    floor = (coef @ corners.T).min() - 1.0
    rows = [[-c[1], -c[2], 1.0, -c[0]] for c in coef]
    rows += [[-1, 0, 0, p0], [1, 0, 0, -p1], [0, -1, 0, e0], [0, 1, 0, -e1],
             [0, 0, -1, floor]]
    inside = np.array([(p0 + p1) / 2, (e0 + e1) / 2, floor + 0.5])
    pts = HalfspaceIntersection(np.array(rows, float), inside).intersections
    result = {}
    for name, c in mix.items():
        height = c[0] + pts[:, :2] @ c[1:]
        v = pts[np.abs(pts[:, 2] - height) < 1e-7, :2]
        if len(v) < 3:
            continue
        v = np.unique(np.round(v, 9), axis=0)
        d = v - v.mean(axis=0)
        v = v[np.argsort(np.arctan2(d[:, 1], d[:, 0]))]
        if area(v) > 1e-6:
            result[name] = v
    return result


def contains(v, point):
    edge = np.roll(v, -1, axis=0) - v
    r = np.array(point) - v
    return bool(np.all(edge[:, 0] * r[:, 1] - edge[:, 1] * r[:, 0] >= -1e-10))


def equilibrate(start, g, ph, e):
    """Direct minimization conserving A, B, O, H and charge.

    Water, protons and electrons are explicit species of free amount.
    Returns the minimum energy and the amounts (reservoirs last).
    """
    content = list(SPEC.values())
    content += [(0, 0, 1, 2, 0), (0, 0, 0, 1, 1), (0, 0, 0, 0, -1)]
    cost = [g[s] + (C * LOG_A if SPEC[s][4] else 0.0) for s in SPEC]
    cost += [G_W, -C * ph, -e]
    bounds = [(0, None)] * len(SPEC) + [(None, None)] * 3
    r = linprog(cost, A_eq=np.array(content).T, b_eq=start, bounds=bounds,
                method="highs")
    assert r.status == 0
    return r.fun, r.x


def decomposition_direct(s, g, ph, e):
    low, amounts = equilibrate(SPEC[s], g, ph, e)
    return (g[s] - low) / sum(SPEC[s][:2]), amounts


def decomposition(s, g, ph, e):
    x = SPEC[s][:2]
    own = plane(s, g) @ np.array([1.0, ph, e]) / sum(x)
    return own - envelope(mixtures(g, x), ph, e)


def hull_energy(s):
    """Energy per formula above the hull of solids, O2, H2 and H2O."""
    content = [SPEC[t][:4] for t in solid_calc]
    content += [(0, 0, 2, 0), (0, 0, 0, 2), (0, 0, 1, 2)]
    cost = list(solid_calc.values()) + [0.0, 0.0, G_W]
    r = linprog(cost, A_eq=np.array(content).T, b_eq=SPEC[s][:4],
                method="highs")
    assert r.status == 0
    return solid_calc[s] - r.fun


def leaching_ph(g):
    """pH where ABO3 + 2 H+ = A[2+] + BO2 + H2O is balanced."""
    dg = g["A[2+]"] + C * LOG_A + g["BO2"] + G_W - g["ABO3"]
    return -dg / (2 * C)


# Diagram against the direct minimization, and tiling of the box
mix = mixtures(G_corr, (1, 1))
dom = domains(mix)
box_area = (BOX[1] - BOX[0]) * (BOX[3] - BOX[2])
assert abs(sum(area(v) for v in dom.values()) - box_area) < 1e-5
worst = 0.0
for _ in range(150):
    pt = (rng.uniform(*BOX[:2]), rng.uniform(*BOX[2:]))
    hits = [s for s, v in dom.items() if contains(v, pt)]
    assert len(hits) == 1
    phi = mix[hits[0]] @ np.array([1.0, *pt])
    low, _ = equilibrate((0.5, 0.5, 0, 0, 0), G_corr, *pt)
    worst = max(worst, abs(phi - low))
assert worst < 1e-6

# Enumeration of mixtures for three metals against a linear program
for _ in range(10):
    cnt = np.vstack([np.eye(3, dtype=int), rng.integers(0, 3, (9, 3))])
    cnt = cnt[cnt.sum(axis=1) > 0]
    pl = rng.normal(size=(len(cnt), 3))
    x3 = np.array([0.2, 0.3, 0.5])
    at = np.array([1.0, 0.7, -0.4])
    lp = linprog(pl @ at, A_eq=cnt.T, b_eq=x3, method="highs")
    assert lp.status == 0
    best = min(c @ at for c in combine(cnt, pl, x3).values())
    assert abs(lp.fun - best) < 1e-6


# Ion referencing: linear oxide errors cancel unless metals are present
def same(d1, d2):
    return set(d1) == set(d2) and all(
        abs(area(d1[k]) - area(d2[k])) < 1e-5 for k in d1)


no_metal = [domains(mixtures(g, (1, 1), drop=("A", "B")))
            for g in (G_corr, G_world, G_naive)]
assert same(no_metal[0], no_metal[1])
assert not same(no_metal[2], no_metal[1])
assert not same(dom, domains(mixtures(G_world, (1, 1))))


def metal_limit(g):
    v = domains(mixtures(g, (1, 0)))["A"]
    return v[np.abs(v[:, 0]) < 1e-7, 1].max()


metal_corr, metal_world = metal_limit(G_corr), metal_limit(G_world)
assert abs(metal_corr - metal_world - delta[0] / 2) < 1e-6

# Leaching limit from polygons against the reaction formula
dom_naive = domains(mixtures(G_naive, (1, 1)))
leach = dom["ABO3"][:, 0].min()
leach_naive = dom_naive["ABO3"][:, 0].min()
assert abs(leach - leaching_ph(G_corr)) < 1e-6
assert abs(leach_naive - leaching_ph(G_naive)) < 1e-6
eps = 0.05
G_eps = {**G_corr, "ABO3": G_corr["ABO3"] + eps}
leach_eps = domains(mixtures(G_eps, (1, 1)))["ABO3"][:, 0].min()
assert abs(leach_eps - leach - eps / (2 * C)) < 1e-6

# Decomposition energies, slopes and convexity
hull_spinel, hull_peroxide = hull_energy("AB2O4"), hull_energy("AO2")
cases = [("ABO3", 4.0, 0.8), ("AB2O4", 2.0, 0.3), ("AB2O4", 3.0, 0.9),
         ("AB2O4", 12.0, 0.25 - 12.0 * C)]
reports = []
for s, ph, e in cases:
    val, amt = decomposition_direct(s, G_corr, ph, e)
    assert abs(val - decomposition(s, G_corr, ph, e)) < 1e-6
    h, n_m = 1e-3, sum(SPEC[s][:2])
    slope_e = (decomposition(s, G_corr, ph, e + h)
               - decomposition(s, G_corr, ph, e - h)) / (2 * h)
    slope_p = (decomposition(s, G_corr, ph + h, e)
               - decomposition(s, G_corr, ph - h, e)) / (2 * h)
    assert abs(slope_e - amt[-1] / n_m) < 1e-6
    assert abs(slope_p - C * amt[-2] / n_m) < 1e-6
    products = " + ".join(f"{a:.3g} {t}" for t, a in zip(SPEC, amt)
                          if a > 1e-7)
    reports.append((s, ph, e, val, products, amt[-3:]))
assert abs(reports[0][3] - C * (leach - 4.0)) < 1e-6
assert abs(reports[3][3] - hull_spinel / 3) < 1e-6
for _ in range(20):
    a, b = (np.array([rng.uniform(*BOX[:2]), rng.uniform(*BOX[2:])])
            for _ in range(2))
    fa, fb, fm = (decomposition_direct("AB2O4", G_corr, *p)[0]
                  for p in (a, b, (a + b) / 2))
    assert fm <= (fa + fb) / 2 + 1e-6

# Hull filtering and lower bound: safe for every solid in the water window;
# above the O2 line they can fail for solids that release O2, such as AO2
pruned = mixtures(G_corr, (1, 1), drop=("AO2", "AB2O4"))
e_o2 = -G_W / 2
for _ in range(80):
    ph = rng.uniform(0, 14)
    e = rng.uniform(0, e_o2) - C * ph
    assert abs(envelope(mix, ph, e) - envelope(pruned, ph, e)) < 1e-9
    for s, eh in (("AB2O4", hull_spinel), ("AO2", hull_peroxide)):
        bound = eh / sum(SPEC[s][:2])
        assert decomposition_direct(s, G_corr, ph, e)[0] >= bound - 1e-6
above = (13.0, 1.5 - C * 13.0)
prune_error = envelope(pruned, *above) - envelope(mix, *above)
assert prune_error > 1e-3
assert decomposition("AO2", G_corr, *above) < hull_peroxide - 1e-3
onset = min((v[:, 1] + C * v[:, 0]).min() for s, v in dom.items()
            if "AO2" in s.split(" + "))
assert abs(onset - (e_o2 + hull_peroxide / 2)) < 1e-6

# Error of using the diagram's 1:1 ratio for the 1:2 phase
s, ph, e = cases[3]
wrong = plane(s, G_corr) @ np.array([1.0, ph, e]) / 3 - envelope(mix, ph, e)
assert abs(wrong - reports[3][3]) > 0.01

print(f"T = {T} K, kT ln10 = {C:.5f} eV, ion activity = {10**LOG_A:.0e}")
print(f"water formation energy = {G_W:.2f} eV; O2 line at pH 0 = {e_o2:.2f} V")
items = list(solid_calc.items())
for i in range(0, len(items), 3):
    print("computed G (eV): "
          + ", ".join(f"{s} {g:.2f}" for s, g in items[i:i + 3]))
print("measured reference G (eV): "
      + ", ".join(f"{s} {g:.2f}" for s, g in ref_meas.items()))
print(f"ion shift per atom (eV): A {delta[0]:+.3f}, B {delta[1]:+.3f}")
for s in ion_meas:
    print(f"{s}: measured {ion_meas[s]:.2f}, corrected {ion_corr[s]:.2f} eV")
print(f"mixtures enumerated = {len(mix)}, stable domains = {len(dom)}")
print("stable domains at A:B = 1:1, percent of plotted area:")
for s, v in sorted(dom.items(), key=lambda t: -area(t[1])):
    print(f"  {s}: {100 * area(v) / box_area:.2f} %")
print("ABO3 domain corners (pH; E in V):")
for p, e in dom["ABO3"]:
    print(f"  {p:.3f}; {e:.3f}")
print(f"largest envelope deviation from direct LP = {worst:.1e} eV")
print(f"ABO3 leaching pH: corrected {leach:.3f}, uncorrected {leach_naive:.3f}")
print(f"leaching pH with ABO3 raised by {eps} eV = {leach_eps:.3f}")
print(f"A/A[2+] limit: corrected {metal_corr:.3f}, measured {metal_world:.3f} V")
print(f"hull energy (eV/formula): AB2O4 {hull_spinel:.3f}, "
      f"AO2 {hull_peroxide:.3f}")
for s, ph, e, val, products, res in reports:
    print(f"{s} at pH {ph:.1f}, E {e:.3f} V: {val:.4f} eV/metal atom")
    w, hp, el = (round(float(r), 3) + 0.0 for r in res)
    print(f"  to {products}; H2O {w:+g}, H+ {hp:+g}, e- {el:+g}")
print(f"last case with wrong 1:1 ratio = {wrong:.4f} eV/metal atom")
print(f"AO2 onset: E + (kT ln10/e) pH = {onset:.3f} V")
print(f"filtering error at pH {above[0]:.0f}, E {above[1]:.3f} V = "
      f"{prune_error:.4f} eV/metal atom")
print("checks complete")
```

It prints:

```
T = 298.15 K, kT ln10 = 0.05916 eV, ion activity = 1e-06
water formation energy = -2.40 eV; O2 line at pH 0 = 1.20 V
computed G (eV): A 0.00, B 0.00, AO -3.80
computed G (eV): AO2 -3.70, BO -2.40, B2O3 -6.80
computed G (eV): BO2 -3.90, ABO3 -8.10, AB2O4 -10.50
measured reference G (eV): AO -3.60, B2O3 -7.40
ion shift per atom (eV): A -0.200, B +0.300
A[2+]: measured -2.00, corrected -2.20 eV
B[2+]: measured -1.00, corrected -0.70 eV
HBO2[-]: measured -4.00, corrected -3.70 eV
BO4[-]: measured -4.60, corrected -4.30 eV
mixtures enumerated = 33, stable domains = 14
stable domains at A:B = 1:1, percent of plotted area:
  AO2 + BO4[-]: 26.69 %
  A[2+] + B[2+]: 16.24 %
  B + A[2+]: 14.48 %
  ABO3: 13.00 %
  A + B: 7.90 %
  BO2 + A[2+]: 6.12 %
  B + AO: 5.83 %
  A[2+] + BO4[-]: 5.12 %
  B2O3 + A[2+]: 1.59 %
  AO + BO: 1.12 %
  AO + HBO2[-]: 0.73 %
  AO + B2O3: 0.72 %
  BO + A[2+]: 0.34 %
  AO + BO4[-]: 0.10 %
ABO3 domain corners (pH; E in V):
  9.761; -0.277
  14.000; -0.528
  14.000; 0.377
  11.749; 0.555
  9.265; 0.731
  6.381; 0.845
  6.381; 0.323
largest envelope deviation from direct LP = 1.8e-15 eV
ABO3 leaching pH: corrected 6.381, uncorrected 4.690
leaching pH with ABO3 raised by 0.05 eV = 6.803
A/A[2+] limit: corrected -1.277, measured -1.177 V
hull energy (eV/formula): AB2O4 0.100, AO2 0.100
ABO3 at pH 4.0, E 0.800 V: 0.1408 eV/metal atom
  to 1 BO2 + 1 A[2+]; H2O +1, H+ -2, e- +0
AB2O4 at pH 2.0, E 0.300 V: 0.7394 eV/metal atom
  to 1 A[2+] + 2 B[2+]; H2O +4, H+ -8, e- -2
AB2O4 at pH 3.0, E 0.900 V: 0.5517 eV/metal atom
  to 2 BO2 + 1 A[2+]; H2O +0, H+ +0, e- +2
AB2O4 at pH 12.0, E -0.460 V: 0.0333 eV/metal atom
  to 1 AO + 1 B2O3; H2O +0, H+ +0, e- +0
last case with wrong 1:1 ratio = 0.2583 eV/metal atom
AO2 onset: E + (kT ln10/e) pH = 1.250 V
filtering error at pH 13, E 0.731 V = 0.2500 eV/metal atom
checks complete
```
